\section*{Free-carrier loss and DC mobility when acoustic phonons limit scattering, part 2}

A Drude estimate of free-carrier absorption takes its scattering time from the DC mobility $\mu$. We ask by what factor the true loss differs for nondegenerate carriers scattered elastically by acoustic phonons.

The algebra uses atomic units ($\hbar=e=m_e=1$), and fields vary as $e^{-i\omega t}$. Carriers have density $n$, conductivity mass $m$, speed $v$ and energy $E$, with $x=E/k_BT$. The scattering time is $\tau=\tau_0x^{-1/2}$ and the rate is $r\equiv1/\tau$. The conductivity is
\begin{equation}
\sigma=\frac nm\left\langle\frac{\tau}{1-i\omega\tau}\right\rangle,\quad
\langle A\rangle=\frac{1}{\Gamma(5/2)}\int_0^\infty A\,x^{3/2}e^{-x}dx .
\label{sigma}
\end{equation}
The mobility gives $\tau_m\equiv m\mu=\langle\tau\rangle=4\tau_0/(3\sqrt\pi)$. The Drude estimate is $\mathrm{Re}\,\sigma_D=(n/m)\,\tau_m/(1+\omega^2\tau_m^2)$. For fast fields the ratio $R=\mathrm{Re}\,\sigma/\mathrm{Re}\,\sigma_D$ tends to the limiting factor
\begin{equation}
R_\infty=\langle\tau\rangle\langle1/\tau\rangle=\frac{32}{9\pi}=1.132 .
\end{equation}
The first correction multiplies this by $1-[16/(3\pi)-1]/(\omega\tau_m)^2$. For $\tau\propto x^p$ with $|p|<5/2$, $R_\infty=\Gamma(5/2+p)\,\Gamma(5/2-p)/\Gamma(5/2)^2$.

When the photon energy is not small, with $z=\omega/k_BT$ and $\omega\tau_m\gg1$, the classical loss is multiplied by
\begin{equation}
Q(z)=\frac z4\sinh\frac z2\,K_2\!\left(\frac z2\right).
\end{equation}

With $n_r$ the index without carriers, the full square root is $\mathcal N=\sqrt{n_r^2+4\pi i\sigma/\omega}$, and the absorption coefficient is $\alpha=2\omega\,\mathrm{Im}\,\mathcal N/c$. The leading index change, $-2\pi n/(n_rm\omega^2)$, contains no scattering time; its first relative correction is $-\langle r^2\rangle/\omega^2$, with $\langle r^2\rangle=5/(2\tau_0^2)$.

The example is electrons in diamond at 300 K ($k_BT=0.02585$ eV), with rough inputs: mobility 2000 cm$^2$/Vs, longitudinal and transverse masses 1.6 and 0.28, index 2.4, density $10^{15}$ cm$^{-3}$ and photon energy 0.012 eV. These give $m=0.386$, $\tau_m=439$ fs, $\tau_0=584$ fs, $\omega\tau_m=8.0$, $z=0.464$ and a loss ratio of 1.120.

\section{What the model leaves out}

\subsection{Other scattering}

Add a small rate $\delta r(x)$ to the acoustic rate. Since $\delta\tau=-\tau^2\delta r$,
\begin{equation}
\delta R_\infty=\langle\delta r\rangle\langle\tau\rangle-\langle r\rangle\langle\tau^2\delta r\rangle
=\tau_m\left\langle\delta r\left(1-\frac2x\right)\right\rangle,
\label{criterion}
\end{equation}
because $\langle r\rangle=2\tau_m/\tau_0^2$ and $\tau^2=\tau_0^2/x$. To first order, extra scattering above $2k_BT$ raises the factor and extra scattering below it lowers the factor. This holds for a small added rate only: a rate $1/\tau_0$ added for $1.5<x<2$ raises the factor to 1.16.

\textit{Intervalley phonons.} A phonon of roughly 0.12 eV can be emitted by carriers above $x=0.12/0.02585=4.6$. Let the added rate be proportional to the density of final states and to the phonon factors $N$ for absorption and $N+1$ for emission. We write it as $C[N\sqrt{x+x_p}+(N+1)\sqrt{x-x_p}]/\tau_0$, with $x_p=4.64$ and the second term present only for $x>x_p$. With an assumed strength $C=1$, the limiting factor becomes 1.184. The sign of the change agrees with Eq.~(\ref{criterion}), but its size depends on $C$, and $C=1$ is not taken from diamond data. As an illustration, a coupling of $8\times10^8$ eV/cm to four valleys at 0.13 eV and one at 0.16 eV corresponds, if the mobility of the example is taken as the acoustic one, to $C\approx2.1$ and $0.4$ and a factor of 1.23; half that coupling gives 1.15. These phonons also change the photon-energy correction: for $C=1$ it is 1.07 at $z=4.7$, where $Q=0.918$.

\textit{Ionized impurities.} For a Coulomb centre, take the momentum-transfer cross-section $4\pi L/(\kappa mv^2)^2$, with dielectric constant $\kappa=5.7$ and a logarithm $L=3.3$ set by screening. The rate falls as $x^{-3/2}$. At a centre density of $10^{15}$ cm$^{-3}$, it is about $0.049/\tau_0$ at $x=3/2$, and the factor drops to 1.077. This holds $L$ fixed at all energies; an energy-dependent logarithm gives 1.085 (classical cutoff) or 1.072 (Brooks--Herring form). Few centres suffice because they act on slow carriers, which phonons scatter least. For these the first-order average in Eq.~(\ref{criterion}) diverges logarithmically at small $x$, so it gives the sign for weak impurity scattering, and the full average is needed for the size. The sign reverses when impurities take over: with the rate multiplied by 3, 10 and 30 the factor is 1.06, 1.10 and 1.30, and it tends to $32/3\pi=3.40$, the power-law value for $p=3/2$. All these values use one isotropic mass. In valleys with masses 1.6 and 0.28 the Coulomb rate is about 1.3 times the isotropic one across the valley axis and 0.3 times it along the axis, which changes 1.077 to about 1.074 and the limit to about 4. These figures use the static logarithm for the fast field too. In the example $\omega$ is about 15 times the plasma frequency, and the distance $v/\omega\approx10$ nm is shorter than the Debye length of 90 nm. Distant encounters then last longer than a period, and the impurity part of the loss falls. By how much depends on the sign of the charge. The exact Coulomb (Sommerfeld) free--free absorption at this photon energy gives 0.57 of the static value for attractive centres such as ionized donors, and 0.08 for repulsive ones; the Born approximation gives 0.49. For donors the factor is then near 1.06 rather than 1.077, and between about 1.05 and 1.08 depending on the logarithm used for the DC part.

\textit{Electron--electron collisions.} These conserve total momentum, and also the current if all carriers have the same mass along the field, which we assume first. Let them drive carriers at a rate $\nu$ towards a common drift. Write the response as $g(x)$, which replaces $\tau/(1-i\omega\tau)$, with $u=\langle g\rangle$:
\begin{equation}
(r-i\omega)g+\nu(g-u)=1,\qquad \langle rg\rangle-i\omega u=1 .
\end{equation}
The second equation is the average of the first, in which $\nu$ cancels. For a fast field, with $\omega\gg\nu$, $g\simeq i/\omega$, so $\mathrm{Re}\,u\simeq\langle r\rangle/\omega^2$: the leading loss is unchanged. In the DC case with large $\nu$, $g\to u$ and $u\to1/\langle r\rangle$, so the factor tends to one. With the same rough Coulomb rate, this single-mass model gives 1.125. In diamond the valleys have different masses along the field, so collisions between valleys relax the current. The same common-drift model then adds $\nu(1-m/\bar m)=0.46\,\nu$ to $\langle r\rangle$ in the fast-field loss, where $\bar m=0.72$ is the mean mass along the field. At the example's rate this is 1.5\% and the factor is 1.123; for large $\nu$ the factor grows instead of tending to one. These figures use the static rate; since electrons repel each other, the fast-field term above the plasma frequency is expected to be much smaller.

\subsection{Phonon energy, band shape and temperature}

With a sound speed of roughly 18 km/s, the ratio of sound speed to $\sqrt{2k_BT/m}$ is 0.117. A carrier at $E=k_BT$ can exchange a phonon of up to about $4\times0.117=0.47$ thermal energies, which is not negligible in itself. Keeping this energy in the scattering rate leaves the factor at 1.132 if the DC part is treated in a relaxation-time approximation; the full linearized equation for an isotropic band gives 1.136. The ratio grows with mass: for an isotropic band with the longitudinal mass 1.6 it is 0.24, the phonon energy reaches about $k_BT$, and the full linearized equation gives 1.157.

If the longitudinal scattering time in each valley were 1.5 times the transverse one, with the same energy dependence, the factor would be multiplied by a further 1.012. The ratio 1.5 is assumed. As an illustration, dilatation and shear deformation potentials of $-5.7$ and $18.5$ eV, with sound speeds of 18 and 12.3 km/s, give a ratio of 0.8 and a further factor of 1.005. Dilatation potentials of $-9$ and $0$ eV give 1.001 and 1.020. The acoustic mobilities of these three cases lie between 2400 and 3600 cm$^2$/Vs, so a mobility of 2000 need not be purely acoustic. Degeneracy is negligible: the density is $1.9\times10^{-5}$ of the effective density of states. At 400 K, with acoustic scattering alone and the photon energy held fixed, $\mu\propto T^{-3/2}$ lowers $\omega\tau_m$ to 5.2 and the loss ratio to 1.106.

\subsection{Beside real devices}

The diamond inputs are of typical size for pure material, but real mobilities vary with sample purity and method. Optical injection also creates holes, whose absorption is omitted here, as is absorption by the lattice. Purely acoustic scattering is a restrictive assumption: the weak perturbations chosen above move the limiting factor between about 1.05 and 1.18, and stronger ones move it further (1.29 for $C=3$, 3.40 for an isotropic band and about 4 for the diamond valleys when impurities dominate). In neutral material the electrons of the example come with an equal density of ionized donors or holes, so Coulomb scattering of this order is present. For fixed centres it lowers the acoustic mobility by 7--10\%; holes move and drift against the electrons, so the fixed-centre figures for the mobility and the factor do not carry over to them directly. Donors in diamond are deep: for a level near 0.6 eV, typical of phosphorus, $10^{15}$ cm$^{-3}$ free electrons at 300 K would need $1$--$5\times10^{20}$ cm$^{-3}$ uncompensated donors (for levels from 0.57 to 0.60 eV), which is no longer pure material, so the example corresponds in practice to injected carriers. Silicon modulators operated near 0.8 eV lie outside the window for a further reason: there $z=31$ at 300 K. Their doped regions also add impurity scattering. Continuing the elastic acoustic model to that photon energy gives $Q=1.39$ and a total factor of 1.57. Keeping only the acoustic phonon energy, at the ratio 0.117 used above, already raises this $Q$ to 1.56 relative to the small-$z$ loss of the same model (1.51 relative to the elastic classical loss). This shows that the classical factor is insufficient there; it is not a prediction for silicon or diamond, because emission of energetic phonons and departures from a parabolic band are missing.

\section{Use of the result}

For carriers limited by acoustic phonons, with $\hbar/\tau_m\ll\hbar\omega\ll k_BT$, multiply the Drude loss obtained from the DC mobility by 1.132 and leave the leading index change alone. Near the lower edge, integrate Eq.~(\ref{sigma}), and form $\alpha$ from the full square root if $\omega$ approaches the plasma frequency. At the density of the example the full root raises $\alpha$ by 7\% at $\omega\tau_m=1$ and by 10\% at 0.5, and lowers it by 24\% at 0.1, where the true $\alpha$ is 0.3\% above the Drude value although $\mathrm{Re}\,\sigma$ is below it. Near the upper edge, multiply the loss by $Q(z)$, provided that $\omega\tau_m\gg1$ and elastic acoustic scattering still holds. With mixed scattering, compute $\langle\tau\rangle$ and $\langle1/\tau\rangle$ from the summed momentum-relaxation rate at each energy, since the factor is not a property of the mobility alone. That requires a spherical band and each mechanism to be elastic or isotropic. In anisotropic valleys the rates along and across the axis must be kept apart, and for direction-dependent scattering their inverses only approximate the DC times. Polar optical phonons (GaAs, InP, GaN) are neither elastic nor isotropic, and the linearized Boltzmann equation must be solved: for a phonon energy of $1.4\,k_BT$ (about GaAs at 300 K) acting alone it gives 1.26, against 1.35 from the out-scattering rate and 1.83 from the momentum rate. At $1.65$ and $3.56\,k_BT$ (near InP and GaN) it gives 1.40 and 3.07. The rule also assumes rates that do not depend on frequency; it misstates the Coulomb part of the loss above the plasma frequency (in the example it is too large, but this need not hold at higher density, where the static logarithm is small) and omits collisions between carriers of different mass.

\section*{Numbers as computed}
\begin{verbatim}
<tau>/tau0 from Boltzmann solution: 0.75225
<1/tau>*tau0 from Boltzmann solution: 1.50450
Their product: 1.13177
32/(9 pi): 1.13177
Coefficient 16/(3 pi)-1: 0.6977
Same coefficient from Boltzmann solution: 0.6953
<1/tau^2>*tau0^2 from dispersion: 2.490
Diamond electrons, rough inputs:
Temperature: 300 K
DC mobility: 2000 cm2/Vs
Electron density (chosen): 1.0e+15 cm^-3
Photon energy (chosen): 0.012 eV
Longitudinal, transverse mass: 1.6, 0.28 m_e
Refractive index: 2.4; dielectric constant: 5.7
Sound speed: 18 km/s
Results:
Conductivity mass: 0.386 m_e
Thermal energy kT: 0.02585 eV
tau_m from mobility: 439.2 fs
tau0: 583.8 fs
hbar/tau_m: 0.00150 eV
omega*tau_m: 8.007
Loss, energy-dependent tau: 0.8653 cm^-1
Loss, estimate from DC mobility: 0.7726 cm^-1
Ratio of losses: 1.1200
Loss in dB, energy-dependent tau: 3.758 dB/cm
Loss in dB, DC estimate: 3.355 dB/cm
Index change: -0.005060
Index change, collisionless formula: -0.005165
Neglected effects:
z at probe: 0.4642; Q: 0.9958
z at 0.8 eV: 30.95; Q: 1.3860
32/(9 pi)*Q at 0.8 eV: 1.569
Density / band effective density: 1.88e-05
Extra factor if tau_l/tau_t = 1.5: 1.0123
Sound speed / thermal speed sqrt(2kT/m): 0.1173
Limit factor, inelastic acoustic phonons: 1.1320
Intervalley phonon energy (rough): 0.12 eV
Intervalley relative strength (assumed): 1.0
Limit factor with intervalley phonons: 1.1836
Coulomb logarithm: 3.32
Coulomb rate times tau0 (rough): 0.0486
Limit factor, ionized impurities at same density: 1.0768
Limit factor, electron-electron collisions: 1.1249
At 400 K: omega*tau_m 5.200, loss ratio 1.1055
\end{verbatim}
